# Why gradient and local energy are equal in a relaxed planar wall

Take two ferroelectric domains with opposite polarization and join them by a straight ramp. Let $x$ be the distance along the wall normal and $p=P/P_0$ the polarization divided by its domain value. The ramp is $p=2x/w$ for $|x|<w/2$, with $p=-1$ on its left and $p=+1$ on its right. How wide should it be?

Two costs compete. Neighbouring regions resist having different polarizations, which we describe by an energy density $(\kappa/2)(dp/dx)^2$. Material inside the wall also has the wrong polarization, which costs a local energy density $f(p)=U(1-p^2)^2$. This is zero in both domains and equals the barrier $U$ at $p=0$.

The slope of the ramp is $2/w$ over a length $w$, so the gradient energy per wall area is

$$G=\frac{\kappa}{2}\left(\frac{2}{w}\right)^2 w=\frac{2\kappa}{w}.$$

For the local energy, use $p$ as the integration variable, with $dx=(w/2)\,dp$:

$$W=\frac{Uw}{2}\int_{-1}^{1}(1-2p^2+p^4)\,dp=\frac{Uw}{2}\left(2-\frac43+\frac25\right)=\frac{8Uw}{15}.$$

Choose $U=0.30$ eV/nm³, $\kappa=0.15$ eV/nm and $w=2.0$ nm. Then $G=0.30/2.0=0.150$ eV/nm² and $W=8(0.30)(2.0)/15=0.320$ eV/nm². The local cost is the larger one, so the ramp is too wide. Setting the derivative of the total to zero gives

$$-\frac{2\kappa}{w^2}+\frac{8U}{15}=0 .$$

Multiplying by $w$ turns this into $-G+W=0$. The best ramp therefore has equal shares. Its width is $w=\sqrt{15\kappa/(4U)}=1.37$ nm, and each share is 0.219 eV/nm².

The equality did not depend on the numbers $2$ and $8/15$. It came from the powers of the width: one cost varies as $1/w$, the other as $w$. Those powers survive when the straight ramp is replaced by any other shape.

## Stretching an arbitrary profile

Consider a planar wall between domains $p=-1$ and $p=+1$ on an infinite line. The polarization lies in the wall plane and varies only along the normal, so its divergence vanishes and the wall carries no bound charge. There is no applied field. Let $f(p)$ be any smooth local energy that is zero at $p=\pm1$ and positive everywhere else, so that both domains are minima. Measuring $f$ from the domain value matters: without that subtraction, the local energy would include the two infinite domains and would not belong to the wall.

The energy per wall area is $\sigma=G+W$, with

$$G=\int_{-\infty}^{\infty}\frac{\kappa}{2}\left(\frac{dp}{dx}\right)^2dx,\qquad W=\int_{-\infty}^{\infty}f(p)\,dx .$$

If the gradient energy is written as $(g/2)(dP/dx)^2$, then $\kappa=gP_0^2$.

Stretch the profile by a factor $\lambda$, so that $p_\lambda(x)=p(x/\lambda)$. The value that stood at $x$ now stands at $\lambda x$; values above one widen the wall. Put $u=x/\lambda$, so $dx=\lambda\,du$. By the chain rule, $dp_\lambda/dx=(1/\lambda)\,dp/du$. Hence

$$G(\lambda)=\int\frac{\kappa}{2}\,\frac{1}{\lambda^2}\left(\frac{dp}{du}\right)^2\lambda\,du=\frac{G}{\lambda},\qquad W(\lambda)=\int f(p(u))\,\lambda\,du=\lambda W .$$

The squared slope contributes two factors of $1/\lambda$, and the greater length returns one factor of $\lambda$. The local energy sees the length alone, because stretching changes where each value of $p$ occurs but not which values occur. This step requires that $f$ have no separate dependence on position.

A relaxed wall has stationary energy under every small change of profile that leaves the domains alone. Stretching is such a change: the end values remain $\pm1$. Its derivative at $\lambda=1$ must therefore vanish:

$$\left.\frac{d\sigma}{d\lambda}\right|_{1}=\left.\left(-\frac{G}{\lambda^2}+W\right)\right|_{1}=-G+W=0 .$$

Thus $G=W=\sigma/2$. The second derivative, $2G/\lambda^3$, is positive, so the relaxed width is a minimum with respect to stretching.

In physical terms, widening the wall by one percent saves about one percent of $G$ and costs one percent of $W$. At the relaxed width the saving and the cost cancel to first order, which requires the two energies themselves to be equal. For the parameters above, the relaxed wall has $G=W=0.200$ eV/nm². Widening it by a factor 1.25 changes the shares to $0.200/1.25=0.160$ and $1.25\times0.200=0.250$ eV/nm². The sum rises from 0.400 to 0.410 eV/nm².

Making $\kappa$ larger does not give the gradient energy a larger share. With $U$ fixed and $\kappa$ doubled, the wall widens until both shares are 0.283 eV/nm².

## Equal shares do not prove that the shape is right

For any trial shape with energies $G_t$ and $W_t$, the best stretch satisfies $-G_t/\lambda^2+W_t=0$. Therefore

$$\lambda_*=\sqrt{\frac{G_t}{W_t}},\qquad \sigma_*=\frac{G_t}{\lambda_*}+\lambda_*W_t=2\sqrt{G_tW_t}.$$

The 2 nm ramp has $\lambda_*=\sqrt{0.150/0.320}=0.685$, which recovers the width of 1.37 nm. Its energy is then 0.438 eV/nm², still 9.5% above that of the relaxed wall. Stretching has corrected the width but left the profile straight. Equality of the two integrals is necessary for relaxation, but it is not sufficient.

A stronger condition follows from varying the profile at each point. Let $p$ change by a small function $\eta(x)$ that vanishes far away. To first order,

$$\delta\sigma=\int\left(\kappa\frac{dp}{dx}\frac{d\eta}{dx}+\frac{df}{dp}\eta\right)dx
=\int\left(-\kappa\frac{d^2p}{dx^2}+\frac{df}{dp}\right)\eta\,dx .$$

The second form follows by integration by parts; the end term vanishes with $\eta$. Since $\eta$ is arbitrary, the bracket must be zero:

$$\kappa\frac{d^2p}{dx^2}=\frac{df}{dp}.$$

Multiply by $dp/dx$. The left side becomes the derivative of $(\kappa/2)(dp/dx)^2$, and the right side becomes $df/dx$. Their difference is therefore constant along $x$. Deep in a domain both the slope and $f$ vanish, so the constant is zero:

$$\frac{\kappa}{2}\left(\frac{dp}{dx}\right)^2=f(p).$$

The two energy densities are equal at every point, not merely after integration. The optimized ramp fails this condition: its gradient density is uniform, while its local density is largest in the middle.

An elementary inequality shows why the pointwise balance gives the lowest energy. For non-negative $A$ and $B$, $(\sqrt A-\sqrt B)^2\ge0$ implies $A+B\ge2\sqrt{AB}$. Taking the two energy densities for $A$ and $B$,

$$\frac{\kappa}{2}\left(\frac{dp}{dx}\right)^2+f\ \ge\ \sqrt{2\kappa f}\,\left|\frac{dp}{dx}\right| .$$

Since $|dp/dx|\ge dp/dx$, integration from one domain to the other gives

$$\sigma\ge\int_{-1}^{1}\sqrt{2\kappa f(p)}\,dp .$$

A rising profile with equal densities everywhere reaches this lower bound.

For the quartic $f$, the pointwise balance reads

$$\frac{dp}{dx}=\sqrt{\frac{2U}{\kappa}}\,(1-p^2)=\frac{1-p^2}{\delta},\qquad \delta=\sqrt{\frac{\kappa}{2U}} .$$

The positive root is taken because $p$ rises from left to right. With the wall centre at $x=0$, the solution is $p=\tanh(x/\delta)$, since the derivative of $\tanh y$ is $1-\tanh^2y$. The energy is

$$\sigma=\sqrt{2\kappa U}\int_{-1}^{1}(1-p^2)\,dp=\frac43\sqrt{2\kappa U}.$$

Here $\delta=\sqrt{0.15/0.60}=0.50$ nm and $\sigma=(4/3)\sqrt{0.090}=0.400$ eV/nm², or 64 mJ/m².

The wells must be equally deep, but they need not be mirror images. Multiplying the quartic $f$ by $1+0.3p+0.2p^2$ makes the barrier lopsided while leaving both wells at zero. Numerical relaxation then gives $G=W=0.2035$ eV/nm².

## When another length enters

The two powers of $\lambda$ are the whole basis of the equality, so a term with a different power changes the balance. Suppose the energy also contains

$$H=\int\frac{\beta}{2}\left(\frac{d^2p}{dx^2}\right)^2dx,\qquad \beta>0 .$$

Each second derivative brings $1/\lambda^2$. Squaring gives $1/\lambda^4$, and the length element returns one factor $\lambda$, so $H(\lambda)=H/\lambda^3$. Stationarity now gives

$$-G-3H+W=0,\qquad\text{or}\qquad G+3H=W .$$

For $\beta=0.002$ eV nm (called eta in the program and its output), the relaxed energies are $G=0.1900$, $H=0.0069$ and $W=0.2107$ eV/nm². The sum $G+3H$ is also 0.2107 eV/nm². The wall is fully relaxed although $G$ and $W$ differ.

A fixed outer length changes the argument in another way. Suppose $p$ is held at $-1$ and $+1$ on two faces a distance $L$ apart. Stretching the profile would move the faces, so it is no longer an allowed variation. To see what replaces the equality, write $x=Lu$ and keep the range of $u$ fixed. The energy becomes

$$\sigma=\frac{1}{L}\int\frac{\kappa}{2}\left(\frac{dp}{du}\right)^2du+L\int f(p)\,du .$$

When $L$ changes, the relaxed function $p(u)$ changes too. That has no first-order effect on $\sigma$, because $\sigma$ is stationary with respect to $p(u)$. Only the visible factors of $L$ contribute:

$$\frac{d\sigma}{dL}=-\frac{G}{L}+\frac{W}{L},\qquad\text{so}\qquad G-W=-L\frac{d\sigma}{dL}.$$

For $L=1.5$ nm, $G=0.229$ and $W=0.180$ eV/nm². The sign can be understood from the pointwise equation. The difference between gradient and local densities is still constant, but at a face $f=0$ while the slope is not zero. The constant is therefore positive, and $G$ exceeds $W$. The faces squeeze the wall, and moving them apart would lower its energy.

## A wall as narrow as the lattice

A crystal has a built-in length: the spacing $a$ between its planes. Replace the continuous profile by values $p_i$ on those planes, with

$$G=\sum_i\frac{\kappa}{2a}(p_{i+1}-p_i)^2,\qquad W=a\sum_i f(p_i).$$

The planes cannot be moved to stretch the wall. If $a$ is varied in thought, with $\kappa$ and $U$ fixed, the reasoning used for the faces applies again. The visible factors $1/a$ and $a$ give

$$G-W=-a\frac{d\sigma}{da}.$$

For $a=0.50$ nm, equal to $\delta$, the stable wall has its centre between two planes. Its shares are $G=0.229$ and $W=0.148$ eV/nm², a ratio of 1.55. The total, 0.377 eV/nm², is 6% below the continuum value. The total is thus much less disturbed than its division. Halving the spacing at fixed $\kappa$ and $U$ reduces the ratio to 1.04, close to the continuum result.

A wall centred on a plane has nearly equal shares, 0.194 and 0.197 eV/nm², yet it is unstable. Near-equality is therefore no sign of stability on a lattice. Its energy is 0.013 eV/nm² above that of the stable wall, which is the barrier to moving this model wall from one stable position to the next while it stays flat and its profile relaxes along the way. On one cell area of 0.25 nm² this is only about 0.003 eV, and a real wall need not stay flat as it moves.

## Reading the result for hafnia capacitors

The polarization is a round value in the range found for hafnium zirconium oxide memory films. The barrier and the stiffness are illustrative choices, not fitted to a particular sample. The barrier amounts to about 10 meV per HfO₂ formula unit, well below first-principles switching barriers, so 64 mJ/m² is not a prediction for hafnia. Calculated wall energies there depend on the wall type, and some are near zero or negative, which a model with $\kappa>0$ and $f\ge0$ cannot give. With $P_0=25$ µC/cm², the stiffness corresponds to $g=3.85\times10^{-10}$ J m³/C². Such films have remanent polarizations of roughly 10 to 30 µC/cm² and coercive fields of roughly 1 MV/cm. The model's field for uniform reversal is higher, 3.0 MV/cm, but a real film need not reverse uniformly. The assumption most directly at risk is the continuum, since walls in hafnia can be about one cell wide. The wall in the chain above is wider than that: the difference between its two central planes gives a full width of about 1.8 plane spacings. The continuum profile has $2\delta/a=2$ from its exact slope, or $1/\tanh(a/2\delta)=2.2$ when sampled on the same two planes. Even there, the discrete planes move $G/W$ from 1 to 1.55 and lower $\sigma$ by 6%. Those shifts belong to the chosen $\kappa$, $U$ and $a$. A real wall with weaker coupling between its polar layers could depart further.

An applied field also breaks the conditions. At 1 MV/cm, the energy densities of the two domains differ by about $2P_0E=0.31$ eV/nm³, as large as the barrier $U$. This estimate neglects the change of $P_0$ with field. In the continuum a static wall cannot then exist: the pointwise equation would require equal local energies in both domains, where the slope vanishes. The equality applies to a wall at rest without a driving field. The lattice can pin a wall against a field, but in the chain above only up to about 0.3 MV/cm, so this model's lattice barrier does not account for the coercive fields of real films.

The orientation of the polarization matters as well. If it pointed along the normal with no compensating charge, the depolarizing energy would be $P_0^2p^2/(2\varepsilon_0\varepsilon_b)$. For an assumed background permittivity $\varepsilon_b=30$, this is $0.73\,p^2$ eV/nm³. Adding it to $U(1-2p^2+p^4)$ gives a coefficient of $p^2$ equal to $0.73-0.60>0$. The only minimum is then $p=0$, so there are no polar domains for a wall to separate. With these values of $P_0$ and $U$, this holds for $\varepsilon_b$ below about 37.

Temperature limits the meaning of a smooth profile. At 358 K the thermal energy is 0.031 eV, while the continuum wall energy on one cell area of 0.25 nm² is 0.100 eV. Local fluctuations may therefore be appreciable, and the model describes a mean profile. It also assumes ideally screening electrodes, and strain and other lattice distortions that follow $p$ locally, without a gradient cost of their own, so that they can be absorbed into $f$. The values behind most of these comparisons are in the numerical output below.

## Computed values

```
polarization P0 = 25.0 uC/cm^2
barrier U = 0.30 eV/nm^3
stiffness kappa = 0.15 eV/nm
gradient coefficient g = 3.85e-10 J m^3/C^2
uniform-switching field of the model = 2.96 MV/cm
wall half-width delta = 0.5000 nm
relaxed G = 0.20000 eV/nm^2
relaxed W = 0.20000 eV/nm^2
wall energy = 0.4000 eV/nm^2 = 64.1 mJ/m^2
stretch 0.80: G, W, sum = 0.2500, 0.1600, 0.4100 eV/nm^2
stretch 1.00: G, W, sum = 0.2000, 0.2000, 0.4000 eV/nm^2
stretch 1.25: G, W, sum = 0.1600, 0.2500, 0.4100 eV/nm^2
doubled kappa: G, W = 0.2828, 0.2828 eV/nm^2
lopsided f: G, W = 0.20352, 0.20351 eV/nm^2
ramp full width = 2.0 nm
ramp before: G, W, sum = 0.1500, 0.3200, 0.4700 eV/nm^2
ramp best stretch = 0.6847 (no unit)
ramp best full width = 1.369 nm
ramp after: G, W, sum = 0.2191, 0.2191, 0.4382 eV/nm^2
ramp excess over relaxed wall = 9.5 %
second-gradient coefficient eta = 0.002 eV nm
with eta: G, H, W = 0.19004, 0.00688, 0.21068 eV/nm^2
with eta: G + 3H = 0.21068 eV/nm^2
held faces, distance = 1.5 nm
held faces: G, W = 0.2291, 0.1801 eV/nm^2
held faces: -L dsigma/dL = 0.0491 eV/nm^2
lattice spacing = 0.50 nm
wall between planes: G, W, sum = 0.2292, 0.1479, 0.3770 eV/nm^2
wall between planes: G/W = 1.550 (no unit)
wall between planes: -a dsigma/da = 0.0813 eV/nm^2
wall on a plane: G, W, sum = 0.1939, 0.1966, 0.3905 eV/nm^2
lattice barrier to rigid wall motion = 0.0134 eV/nm^2
spacing 0.25 nm, between planes: G/W = 1.037 (no unit)
thermal energy at 358 K = 0.0309 eV
continuum wall energy on one cell area = 0.1000 eV
domain energy difference at 1.0 MV/cm = 0.312 eV/nm^3
background permittivity = 30 (relative)
depolarizing energy for P along normal = 0.734 eV/nm^3
uncompensated polar minimum left at p = 0.00 (no unit)
```
